# How many electrons a dislocation can hold in n-type germanium: a program that tests the result

```python
# Occupancy of a dislocation acceptor level in n-type germanium.
# Result under test: drop = (K/c) f [3 ln(f/fc) - a], a = 2 ln2 - 2 gamma,
# f = filled fraction of sites, c = site spacing, K = e^2/(4 pi eps),
# fc = c (pi N)^(1/3), N = donor density, drop = E_F - E_d (neutral line).
# Energies are in eV, lengths in nm, densities in nm^-3 unless labelled.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import digamma, lambertw

temperature = 77.0
donors = 1e15 * 1e-21
permittivity = 16.0
site = 0.4
depth = 0.20              # E_c - E_d
mass_long, mass_trans, valleys = 1.6, 0.08, 4
donor_binding = 0.012
gap = 0.73
k_ev = const.k / const.e
kt = k_ev * temperature
coul = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9
gamma = float(np.euler_gamma)
a_const = 2 * math.log(2) - 2 * gamma


def band_density(temp):
    mass = (mass_long * mass_trans**2)**(1 / 3) * const.m_e
    per_m3 = 2 * valleys * (mass * const.k * temp
                            / (2 * np.pi * const.hbar**2))**1.5
    return per_m3 * 1e-27


def fermi_depth(temp, density):
    return k_ev * temp * math.log(band_density(temp) / density)


def occupancy(energy_drop, density=donors, spacing=site):
    reduced = energy_drop * spacing / coul
    f_zero = spacing * (np.pi * density)**(1 / 3) * math.exp(a_const / 3)
    return reduced / (3 * lambertw(reduced / (3 * f_zero)).real)


drop = depth - fermi_depth(temperature, donors)
f_crit = site * (np.pi * donors)**(1 / 3)
reduced_drop = drop * site / coul
f_min = occupancy(drop)
spacing_e = site / f_min
radius_e = math.sqrt(f_min / (site * np.pi * donors))
assert f_crit < f_min < 1

# Coulomb energy from an explicit charge sum and numerical quadratures.
neighbours = 20000
harmonic = float(np.sum(1 / np.arange(1, neighbours + 1)))


def chain_energy(s):
    radius = 1 / math.sqrt(np.pi * donors * s)
    half_length = (neighbours + 0.5) * s
    axis = 4 * np.pi * donors * quad(
        lambda t: radius**2 * math.exp(-t) * math.cosh(t),
        0, math.asinh(half_length / radius))[0]

    def bending(r):
        return quad(lambda p: 2 / s * (1 - math.exp(2 * p) / radius**2),
                    math.log(r), math.log(radius))[0]

    donor_part = quad(lambda r: 2 * np.pi * r * donors * s * bending(r),
                      0, radius)[0]
    return 0.5 * coul * (2 * harmonic / s - axis - donor_part)


def chain_formula(s):
    radius = 1 / math.sqrt(np.pi * donors * s)
    return coul / s * (math.log(radius / s) + gamma - math.log(2) - 0.75)


for s_test in (2.0, spacing_e, 12.0):
    assert abs(chain_energy(s_test) / chain_formula(s_test) - 1) < 1e-4
direct = minimize_scalar(lambda f: f * (chain_energy(site / f) - drop),
                         bounds=(0.02, 0.3), method="bounded",
                         options={"xatol": 1e-7})
f_direct = direct.x
assert abs(f_direct / f_min - 1) < 1e-3
assert abs(occupancy(drop, spacing=2 * site) / (2 * f_min) - 1) < 1e-10

# Fixed-point and Newton solutions.
fixed = [0.1]
for _ in range(40):
    fixed.append(reduced_drop / (3 * math.log(fixed[-1] / f_crit) - a_const))
bracket = 3 * math.log(f_min / f_crit) - a_const
ratio_seen = (fixed[8] - f_min) / (fixed[7] - f_min)
ratio_theory = -3 / bracket
assert abs(fixed[-1] - f_min) < 1e-10
assert abs(ratio_seen - ratio_theory) < 2e-3
newton = [1.0]
for _ in range(12):
    f = newton[-1]
    log_f = math.log(f / f_crit)
    newton.append(f - (f * (3 * log_f - a_const) - reduced_drop)
                  / (3 * log_f + 3 - a_const))
assert abs(newton[-1] - f_min) < 1e-12
assert all(y <= x + 1e-13 for x, y in zip(newton, newton[1:]))
stiffness = coul / site * (bracket + 3)


# Cost of expelling mobile electrons, from Poisson-Boltzmann theory.
def expulsion_cost(line_density, thermal):
    radius = math.sqrt(line_density / (np.pi * donors))
    debye = math.sqrt(thermal / (4 * np.pi * coul * donors))
    x = np.linspace(0.0, math.log(radius + 15 * debye), 6001)
    r, h = np.exp(x), x[1] - x[0]
    source = 4 * np.pi * coul * donors * r**2 / thermal
    depletion = 2 * coul * line_density / thermal * (
        np.log(radius / r) - 0.5 * (1 - r**2 / radius**2))
    y = np.where(r < radius, depletion, 0.0)
    slope = (-2 * coul * line_density
             + 2 * np.pi * coul * donors * r[0]**2) / thermal
    for _ in range(80):
        boltz = np.exp(-y)
        res = np.zeros_like(y)
        res[1:-1] = (y[:-2] - 2 * y[1:-1] + y[2:]) / h**2
        res[0] = 2 * (y[1] - y[0] - h * slope) / h**2
        res[:-1] -= source[:-1] * (1 - boltz[:-1])
        res[-1] = y[-1]
        bands = np.zeros((3, len(y)))
        bands[0, 1], bands[0, 2:] = 2 / h**2, 1 / h**2
        bands[1] = -2 / h**2 - source * boltz
        bands[1, -1] = 1.0
        bands[2, :-2] = 1 / h**2
        step = solve_banded((1, 1), bands, -res)
        y += step
        if np.max(np.abs(step)) < 1e-5:
            break
    else:
        raise AssertionError("Poisson-Boltzmann iteration did not converge")
    return y[0] - depletion[0]


expel = expulsion_cost(f_min / site, kt)
expel_cold = expulsion_cost(f_min / site, kt / 16)
assert 0.5 < expel < expel_cold < 1.02
mu_line = drop - kt * (expel + math.log(2))


# Periodic ring of sites in a neutralizing cylinder.
def ring_tables(n_ring):
    d = np.arange(1, n_ring) / n_ring
    pair = np.zeros(n_ring)
    pair[1:] = -(digamma(d) + digamma(1 - d)) / n_ring
    count = np.arange(1, n_ring + 1)
    radius = np.sqrt(count / (n_ring * site * np.pi * donors))
    back = np.zeros(n_ring + 1)
    back[1:] = count * gamma / n_ring - count**2 / n_ring * (
        np.log(2 * n_ring * site / radius) + 0.75)
    index = np.arange(n_ring)
    matrix = pair[(index[:, None] - index) % n_ring]
    return coul / site * matrix, coul / site * back


def monte_carlo(n_ring, mu, thermal, steps, seed):
    matrix, back_array = ring_tables(n_ring)
    back = back_array.tolist()
    pair = matrix[0].tolist()
    filled = list(range(0, n_ring, 12))
    occupied = [False] * n_ring
    for i in filled:
        occupied[i] = True
    potential = matrix[filled].sum(axis=0)
    rng = np.random.default_rng(seed)
    kinds = rng.random(steps).tolist()
    picks = rng.random(steps).tolist()
    tests = rng.random(steps).tolist()
    sites = rng.integers(0, n_ring, steps).tolist()
    hops = rng.integers(-10, 11, steps).tolist()
    trace = np.empty(steps)
    for t in range(steps):
        n = len(filled)
        if kinds[t] < 0.5:
            i = sites[t]
            if occupied[i]:
                change = -potential[i] + back[n - 1] - back[n] + mu
            else:
                change = potential[i] + back[n + 1] - back[n] - mu
            if change <= 0 or tests[t] < math.exp(-change / thermal):
                if occupied[i]:
                    filled.remove(i)
                    potential -= matrix[i]
                else:
                    filled.append(i)
                    potential += matrix[i]
                occupied[i] = not occupied[i]
        elif n:
            k = int(picks[t] * n)
            i = filled[k]
            j = (i + hops[t]) % n_ring
            if not occupied[j]:
                change = potential[j] - potential[i] - pair[(j - i) % n_ring]
                if change <= 0 or tests[t] < math.exp(-change / thermal):
                    occupied[i], occupied[j] = False, True
                    filled[k] = j
                    potential += matrix[j] - matrix[i]
        trace[t] = len(filled)
    kept = trace[steps // 10:]
    blocks = np.array([b.mean() for b in np.array_split(kept, 20)])
    return kept.mean() / n_ring, blocks.std(ddof=1) / math.sqrt(20) / n_ring


# Ring energy for even spacing must agree with the infinite-chain formula.
matrix, back = ring_tables(600)
even = np.arange(0, 600, 12)
ring_energy = 0.5 * matrix[np.ix_(even, even)].sum() + back[len(even)]
assert abs(ring_energy / len(even) / chain_formula(12 * site) - 1) < 1e-8

# Complete enumeration tests the sampler where the occupancy fluctuates.
small_matrix, small_back = ring_tables(12)
configs = (np.arange(4096)[:, None] >> np.arange(12)) & 1
numbers = configs.sum(axis=1)
energies = 0.5 * np.einsum("ai,ij,aj->a", configs, small_matrix, configs)
energies += small_back[numbers] - 0.15 * numbers
weights = np.exp(-(energies - energies.min()) / 0.1)
enumerated = float((weights * numbers).sum() / weights.sum() / 12)
sampled, _ = monte_carlo(12, 0.15, 0.1, 150000, 3)
assert abs(sampled - enumerated) < 0.005

# Random occupancy: test its energy by the ring sum, then solve.
kappa = gamma - math.log(2) - 0.75
random_formula = coul / site * f_min**2 * (
    0.5 * math.log(f_min / f_crit**3) + kappa)
count = f_min * 600
ring_radius = math.sqrt(f_min / (site * np.pi * donors))
random_ring = 0.5 * f_min**2 * matrix[0].sum() - coul / site * f_min**2 * (
    math.log(2 * 600 * site / ring_radius) + 0.75)
assert abs(random_ring / random_formula - 1) < 0.01
f_random = brentq(lambda f: coul / site * f * (
    math.log(f / f_crit**3) + 2 * kappa + 0.5)
    + kt * math.log(f / (1 - f)) - mu_line, 1e-3, 0.5)
f_short, err_short = monte_carlo(300, mu_line, kt, 400000, 11)
f_mc, err_mc = monte_carlo(600, mu_line, kt, 500000, 12)
assert abs(f_short / f_mc - 1) < 0.02
assert abs(f_mc / f_min - 1) < 0.10
assert f_random < 0.9 * f_mc

# Sizes of neglected effects.
n_band = band_density(temperature)
freeze = 2 * math.exp(donor_binding / kt) / n_band
free = (-1 + math.sqrt(1 + 4 * freeze * donors)) / (2 * freeze)
freeze_shift = kt * math.log(free / donors)


def fermi_half(eta):
    return 2 / math.sqrt(np.pi) * quad(
        lambda x: math.sqrt(x) / (1 + math.exp(x - eta)), 0, 60,
        epsabs=1e-13, epsrel=1e-10, limit=200)[0]


eta = brentq(lambda v: fermi_half(v) - donors / n_band, -12, 0)
degeneracy_shift = kt * (eta - math.log(donors / n_band))
assert abs(degeneracy_shift) < 0.001 * kt
donor_noise = coul * math.sqrt(4 * np.pi * donors * radius_e)
bend_core = 2 * coul / spacing_e * (
    math.log(radius_e / site) - 0.5 * (1 - site**2 / radius_e**2))
fermi_valence = gap - fermi_depth(temperature, donors)
assert bend_core < fermi_valence
field = 2 * coul / spacing_e**2 * (1 - spacing_e**2 / radius_e**2) * 10

places = np.arange(1, 2001) * spacing_e


def axial_energy(x):
    return coul * np.sum(1 / (places - x) + 1 / (places + x))


dx = 0.01 * spacing_e
curvature = (axial_energy(dx) - 2 * axial_energy(0) + axial_energy(-dx)) / dx**2
hbar2_mass = const.hbar**2 / const.m_e / const.e * 1e18
zero_point = 0.5 * math.sqrt(hbar2_mass * curvature)
zero_point_mu = 2.5 * zero_point   # energy per site scales as f^(5/2)
cross_temp = brentq(lambda t: fermi_depth(t, donors) - depth, 77, 400)

print(f"Temperature: {temperature:.0f} K; kT: {kt:.6f} eV")
print(f"Donor density: {donors * 1e21:.2e} cm^-3")
print(f"Dielectric constant: {permittivity:.1f}; site spacing: {site:.2f} nm")
print(f"Masses (free mass): {mass_long:.2f}, {mass_trans:.2f}; valleys: {valleys}")
print(f"Band density of states: {n_band * 1e21:.4e} cm^-3")
print(f"Acceptor depth E_c-E_d: {depth:.3f} eV")
print(f"Bulk E_c-E_F: {fermi_depth(temperature, donors):.5f} eV")
print(f"Energy drop E_F-E_d: {drop:.5f} eV")
print(f"Coulomb constant K: {coul:.5f} eV nm; K/c: {coul / site:.5f} eV")
print(f"Constant a: {a_const:.5f}; reduced drop D: {reduced_drop:.5f}")
print(f"Critical fraction f_c: {f_crit:.6f}")
print(f"Minimum-energy occupancy f: {f_min:.6f}")
print(f"Occupancy by direct energy minimization: {f_direct:.6f}")
print(f"Electron spacing s: {spacing_e:.4f} nm")
print(f"Line density: {1e7 / spacing_e:.4e} electrons/cm")
print(f"Depleted radius R: {radius_e:.2f} nm; R/s: {radius_e / spacing_e:.2f}")
print(f"Coulomb energy per electron: {chain_formula(spacing_e):.5f} eV")
print("Fixed-point f:", " ".join(f"{v:.6f}" for v in fixed[:7]))
print("Newton f:", " ".join(f"{v:.6f}" for v in newton[:7]))
print(f"Fixed-point error ratio: seen {ratio_seen:.5f}, theory {ratio_theory:.5f}")
print(f"Stiffness d(mu)/df: {stiffness:.4f} eV")
print(f"Expulsion cost at 77 K: {expel:.4f} kT; at T/16: {expel_cold:.4f} kT")
print(f"Line chemical potential after thermal costs: {mu_line:.5f} eV")
print(f"Small-ring f: enumeration {enumerated:.5f}, sampling {sampled:.5f}")
print(f"Monte Carlo f, 300 sites: {f_short:.5f} +/- {err_short:.5f}")
print(f"Monte Carlo f, 600 sites: {f_mc:.5f} +/- {err_mc:.5f}")
print(f"Ring-size shift: {100 * (f_mc / f_short - 1):.2f} percent")
print(f"Minimum-energy f relative to MC: {100 * (f_min / f_mc - 1):.2f} percent")
print(f"Random-occupancy f: {f_random:.5f}")
print(f"Random f relative to MC: {100 * (f_random / f_mc - 1):.2f} percent")
print(f"Neighbour repulsion/kT: {coul / spacing_e / kt:.3f}")
for test_depth in (0.15, 0.25, 0.40):
    value = occupancy(test_depth - fermi_depth(temperature, donors))
    print(f"Depth {test_depth:.2f} eV: minimum-energy f = {value:.5f}")
for test_donors in (1e14, 1e16):
    density = test_donors * 1e-21
    value = occupancy(depth - fermi_depth(temperature, density), density)
    print(f"Donors {test_donors:.0e} cm^-3, all ionized: minimum-energy f = {value:.5f}")
print(f"Temperature where E_F=E_d: {cross_temp:.1f} K")
print(f"Donor binding used: {donor_binding:.3f} eV")
print(f"Neutral donors in bulk (one spin doublet per donor): {100 * (1 - free / donors):.3f} percent")
print(f"Freeze-out Fermi shift (one spin doublet per donor): {freeze_shift * 1000:.4f} meV")
print(f"Degeneracy Fermi shift: {degeneracy_shift * 1000:.5f} meV")
print(f"Random-donor potential rms, unscreened sphere estimate: {donor_noise * 1000:.3f} meV")
print(f"Corresponding f scale: {donor_noise / stiffness:.5f}")
print(f"Gap used: {gap:.2f} eV; bulk E_F-E_v: {fermi_valence:.4f} eV")
print(f"Mean band bending at r=c: {bend_core:.4f} eV")
print(f"Mean radial field at r=s: {field:.4f} MV/cm")
print(f"Free-mass harmonic zero-point estimate: {zero_point * 1000:.3f} meV")
print(f"Its chemical-potential shift: {zero_point_mu * 1000:.3f} meV")
print(f"Its linear estimate of f reduction: {zero_point_mu / stiffness:.5f}")
print("verified")
```

It prints:

```
Temperature: 77 K; kT: 0.006635 eV
Donor density: 1.00e+15 cm^-3
Dielectric constant: 16.0; site spacing: 0.40 nm
Masses (free mass): 1.60, 0.08; valleys: 4
Band density of states: 1.3208e+18 cm^-3
Acceptor depth E_c-E_d: 0.200 eV
Bulk E_c-E_F: 0.04768 eV
Energy drop E_F-E_d: 0.15232 eV
Coulomb constant K: 0.09000 eV nm; K/c: 0.22499 eV
Constant a: 0.23186; reduced drop D: 0.67699
Critical fraction f_c: 0.005858
Minimum-energy occupancy f: 0.086352
Occupancy by direct energy minimization: 0.086352
Electron spacing s: 4.6322 nm
Line density: 2.1588e+06 electrons/cm
Depleted radius R: 262.14 nm; R/s: 56.59
Coulomb energy per electron: 0.06159 eV
Fixed-point f: 0.100000 0.081761 0.088196 0.085660 0.086619 0.086250 0.086391
Newton f: 1.000000 0.202168 0.095841 0.086483 0.086352 0.086352 0.086352
Fixed-point error ratio: seen -0.38272, theory -0.38266
Stiffness d(mu)/df: 2.4389 eV
Expulsion cost at 77 K: 0.7738 kT; at T/16: 0.9433 kT
Line chemical potential after thermal costs: 0.14258 eV
Small-ring f: enumeration 0.13421, sampling 0.13442
Monte Carlo f, 300 sites: 0.08454 +/- 0.00004
Monte Carlo f, 600 sites: 0.08454 +/- 0.00004
Ring-size shift: 0.00 percent
Minimum-energy f relative to MC: 2.15 percent
Random-occupancy f: 0.06251
Random f relative to MC: -26.06 percent
Neighbour repulsion/kT: 2.928
Depth 0.15 eV: minimum-energy f = 0.06506
Depth 0.25 eV: minimum-energy f = 0.10626
Depth 0.40 eV: minimum-energy f = 0.16122
Donors 1e+14 cm^-3, all ionized: minimum-energy f = 0.06542
Donors 1e+16 cm^-3, all ionized: minimum-energy f = 0.11599
Temperature where E_F=E_d: 257.9 K
Donor binding used: 0.012 eV
Neutral donors in bulk (one spin doublet per donor): 0.907 percent
Freeze-out Fermi shift (one spin doublet per donor): -0.0605 meV
Degeneracy Fermi shift: 0.00178 meV
Random-donor potential rms, unscreened sphere estimate: 5.165 meV
Corresponding f scale: 0.00212
Gap used: 0.73 eV; bulk E_F-E_v: 0.6823 eV
Mean band bending at r=c: 0.2326 eV
Mean radial field at r=s: 0.0839 MV/cm
Free-mass harmonic zero-point estimate: 9.107 meV
Its chemical-potential shift: 22.769 meV
Its linear estimate of f reduction: 0.00934
verified
```
